## Spin entropy and the final temperature of adiabatic demagnetisation

**Lecturer:** We want the temperature a paramagnet reaches when its field is lowered slowly in thermal isolation. Each of $N$ identical magnetic ions has angular momentum $J>0$ and moment component $\mu_z=g\mu_B m$ along the field, with $m=-J,-J+1,\dots,J$. Its energy in the uniform applied field $B\ge 0$ is $-\mu_z B$. The symbol $k$ is Boltzmann's constant, and $\beta=1/(kT)$. The process is reversible and no heat enters, so the total entropy stays constant.

**Student:** Then start with ions that ignore each other. What is their entropy?

**Lecturer:** Put $y=g\mu_B B/(kT)$ and $x=Jy$. The partition function of one ion is a geometric sum of $2J+1$ terms with ratio $e^{y}$:

$$Z_1=\sum_{m=-J}^{J}e^{my}=e^{-Jy}\,\frac{e^{(2J+1)y}-1}{e^{y}-1}=\frac{\sinh\!\big[(2J+1)x/2J\big]}{\sinh\!\big[x/2J\big]} .$$

The last form follows by taking $e^{(2J+1)y/2}$ out of the numerator and $e^{y/2}$ out of the denominator. Those factors cancel $e^{-Jy}$.

Differentiating the sum gives $d\ln Z_1/dy=\langle m\rangle$. Since $y=x/J$,

$$\frac{d\ln Z_1}{dx}=\frac{\langle m\rangle}{J}\equiv B_J(x)=\frac{2J+1}{2J}\coth\frac{(2J+1)x}{2J}-\frac{1}{2J}\coth\frac{x}{2J}.$$

This is the Brillouin function. The mean energy per ion is $u=-g\mu_B J B\,B_J(x)=-kT\,x\,B_J(x)$.

**Student:** And the entropy is $k\ln Z_1+u/T$, from $S=-\partial F/\partial T$ with $F=-kT\ln Z$?

**Lecturer:** Yes. Per ion,

$$\frac{s}{k}=\ln\frac{\sinh\!\big[(2J+1)x/2J\big]}{\sinh\!\big[x/2J\big]}-x\,B_J(x).$$

Field and temperature enter through $x$, hence through the ratio $B/T$.

**Student:** Constant entropy does not yet mean constant $B/T$. Two values of $x$ could share one entropy.

**Lecturer:** Differentiate. The two terms $B_J$ cancel, which leaves

$$\frac{1}{k}\frac{ds}{dx}=-x\,B_J'(x),\qquad B_J'(x)=\frac{\langle m^2\rangle-\langle m\rangle^2}{J^2}>0 .$$

The variance is positive because at finite $x$ at least two levels have nonzero probability. So $s$ falls strictly as $x$ grows from zero, and one entropy belongs to one $x$. For free ions alone, $T_f=T_iB_f/B_i$.

**Student:** I object. Let $B_f$ go to zero and you reach zero temperature with a finite magnet.

**Lecturer:** The formula does say that, and the premise of free ions is what produces it. At $B=0$ their $2J+1$ levels coincide, so the entropy is $k\ln(2J+1)$ at every positive temperature. We now drop that premise.

### Adding interactions

**Lecturer:** Let $M_z=\sum_i\mu_{z,i}$ and

$$H=H_{\rm int}-BM_z .$$

I take $H_{\rm int}$ as a sum over pairs of ions, each term bilinear in the components of the two angular momenta. Exchange of the form $\mathbf J_i\cdot\mathbf J_j$ and the dipole coupling both fit. $H_{\rm int}$ depends on neither $B$ nor $T$.

Write $\langle A\rangle_0=\mathrm{Tr}\,A/(2J+1)^N$ for the average with all states equally weighted. A single component of $\mathbf J_i$ has zero trace. This gives three facts:

1. $\langle H\rangle_0=0$, since every term contains an ion whose component stands alone.
2. $\langle H_{\rm int}M_z\rangle_0=0$, since a pair term times one $\mu_{z,k}$ leaves at least one ion of the pair with a lone component.
3. $\langle M_z^2\rangle_0=N\langle\mu_z^2\rangle_0$, since products of different ions average to zero.

Using $\sum_m m^2=J(J+1)(2J+1)/3$,

$$\langle\mu_z^2\rangle_0=\frac{g^2\mu_B^2J(J+1)}{3}.$$

**Student:** Now you will expand $e^{-\beta H}$. But $H$ grows with the number of ions, so $\beta H$ is not small for a crystal.

**Lecturer:** That is why I expand $\ln Z$ and compare terms per ion. At finite $N$, $Z$ is a finite sum of exponentials and is positive at $\beta=0$, so $\ln Z$ has a power series there:

$$\ln Z=N\ln(2J+1)+\frac{\beta^2}{2}\langle H^2\rangle_0+O(\beta^3).$$

The linear term is missing by fact 1. In $\langle H_{\rm int}^2\rangle_0$, two different pairs leave an ion with a lone component, so that product averages to zero. What survives is a sum of one squared term per pair. It grows in proportion to $N$ when each ion's share of that sum tends to a finite value.

The high-temperature premise is that the terms from $\beta^3$ onward, taken per ion, are dropped at both ends of the process.

**Student:** So the free energy is $F=-NkT\ln(2J+1)-\langle H^2\rangle_0/(2kT)$. Its temperature derivative gives a minus sign in the entropy?

**Lecturer:** Yes:

$$S=-\left(\frac{\partial F}{\partial T}\right)_B=Nk\ln(2J+1)-\frac{\langle H^2\rangle_0}{2kT^2}.$$

By fact 2 the cross terms vanish, so $\langle H^2\rangle_0=\langle H_{\rm int}^2\rangle_0+B^2\langle M_z^2\rangle_0$. Define

$$C'=\frac{\langle\mu_z^2\rangle_0}{k},\qquad b^2=\frac{\mathrm{Tr}\,H_{\rm int}^2}{\mathrm{Tr}\,M_z^2}.$$

Both traces run over the states of the whole set of ions. Dividing by $N$,

$$s=k\ln(2J+1)-\frac{C'(B^2+b^2)}{2T^2}.$$

The quantity $b$ has the dimension of a field. It lowers the entropy as an extra field would, with the squares adding.

**Student:** Squares adding looks suspicious. An internal field ought to add as a vector. Show me a case where I can count levels.

**Lecturer:** Take two spins $1/2$ with moments $\mu\sigma_z$ and coupling $j(\sigma_x\sigma_x+\sigma_y\sigma_y-2\sigma_z\sigma_z)$, the first factor acting on one spin and the second on the other. The four energies are

$$-2j-2\mu B,\qquad -2j+2\mu B,\qquad 4j,\qquad 0 .$$

They sum to zero. Their squares sum to $24j^2+8\mu^2B^2$, with no term in $jB$, because the two aligned states shift by opposite amounts. Here $\mathrm{Tr}\,M_z^2=8\mu^2$, so $b^2=3j^2/\mu^2$. The entropy of the pair is

$$S=k\ln 4-\frac{\mu^2(B^2+b^2)}{kT^2}$$

to second order in $\beta$. The vector sum you have in mind has a cross term, and equal weighting of the states averages it to zero.

### The final temperature

**Student:** Then with the spins alone, constant entropy fixes $(B^2+b^2)/T^2$.

**Lecturer:** And therefore

$$T_f=T_i\sqrt{\frac{B_f^2+b^2}{B_i^2+b^2}} .$$

Along the same path $\ln T=\tfrac12\ln(B^2+b^2)+\text{constant}$, so

$$\frac1T\left(\frac{\partial T}{\partial B}\right)_S=\frac{B}{B^2+b^2}.$$

For $b=0$ the free-ion law returns. For $b>0$ and $B_f=0$ the result is $T_f=T_ib/\sqrt{B_i^2+b^2}$, which is above zero. That answers your objection within the premises.

**Student:** You have cooled the spins. The crystal has vibrating atoms too, and they started at the same temperature.

**Lecturer:** Let the lattice have $n$ atoms per magnetic ion and Debye temperature $\theta$, and let spins and lattice share one temperature. I take the lattice energy to be independent of $B$ and of the spin state, so the entropies add. For $T\ll\theta$ Debye's law gives the heat capacity per magnetic ion,

$$c_L=\frac{12\pi^4}{5}\,nk\left(\frac{T}{\theta}\right)^3 .$$

Integrating $c_L/T$ from zero gives

$$s_L=\alpha T^3,\qquad \alpha=\frac{4\pi^4}{5}\,\frac{nk}{\theta^3}.$$

Now set the change of $s+s_L$ to zero:

$$-\frac{C'B}{T^2}\,dB+\left[\frac{C'(B^2+b^2)}{T^3}+3\alpha T^2\right]dT=0 .$$

Multiplying by $T^2/C'$ and solving,

$$\frac1T\left(\frac{\partial T}{\partial B}\right)_{S}=\frac{B}{B^2+b^2+3\alpha T^5/C'} .$$

The lattice adds a positive term to the denominator, so at $B>0$ each small step down in field lowers the temperature by a smaller fraction than with the spins alone.

**Student:** Can you still write the final temperature?

**Lecturer:** As the root of one equation. Equate the total entropies at the two ends and divide by $C'(B_i^2+b^2)/(2T_i^2)$. With

$$t=\frac{T_f}{T_i},\qquad r=\frac{B_f^2+b^2}{B_i^2+b^2},\qquad \lambda=\frac{2\alpha T_i^5}{C'(B_i^2+b^2)},$$

the balance is

$$\frac{r}{t^2}-\lambda t^3=1-\lambda .$$

Here $\lambda$ is the initial lattice entropy divided by the amount by which the initial spin entropy lies below $k\ln(2J+1)$.

**Student:** How do I know there is one root, and on which side of your earlier answer?

**Lecturer:** Take $0<r<1$ and $\lambda>0$. The left side falls strictly as $t$ increases, and it grows without bound as $t\to0$. At $t=1$ it equals $r-\lambda$, which is below $1-\lambda$. At $t=\sqrt r$ it equals $1-\lambda r^{3/2}$, which is above $1-\lambda$. So there is one positive root, and

$$\sqrt r<t<1 .$$

The lattice makes the final temperature higher than the spins alone would give. Setting $\lambda=0$ restores $t=\sqrt r$.

**Student:** And the high-temperature premise? You end colder than you began.

**Lecturer:** Rearranged, the balance reads $r/t^2=1-\lambda(1-t^3)$. The left side is the final second-order spin term divided by the initial one. Since $t<1$, it is less than one. The second-order term does not grow during the cooling. Dropping the higher terms remains a premise at both ends.

### A garnet with its lattice, from 10 K

**Student:** Put numbers into Gd₃Ga₅O₁₂.

**Lecturer:** I treat a model of that composition. Its formula unit has three gadolinium ions and 20 atoms, so $n=$ 6.67. The assumed parameters are $J=$ 3.5 and $g=$ 2 for each gadolinium ion, no moment on gallium or oxygen, $b=$ 0.3 T and $\theta=$ 500 K. The field goes from $B_i=$ 1 T to $B_f=$ 0.1 T, starting at 10 K.

**Student:** First check the expansion at the starting point.

**Lecturer:** With $b$ set to zero, the second-order formula puts the spin entropy 0.0474 $k$ per ion below $k\ln(2J+1)$. The closed formula with the Brillouin function gives 0.0460 $k$. They agree to within 5 percent. This tests the field part; the higher interaction terms stay dropped by premise.

Next come the entropies with $b$ included. The initial spin term is 0.0516 $k$ per ion, and the initial lattice entropy is 0.00416 $k$ per ion. Their ratio is $\lambda=$ 0.0805. The field ratio is $r=$ 0.0917.

| Premises of the model | Final temperature (K) |
|---|---|
| free spins, no lattice | 1.00 |
| interacting spins, no lattice | 3.03 |
| interacting spins with lattice | 3.15 |

**Student:** So in this model the interactions cost me more than the lattice does.

**Lecturer:** Yes. The interactions raise the final temperature by 2.03 K, and the lattice adds a further 0.13 K.

**Student:** How much heat is the lattice load?

**Lecturer:** Integrate $c_L=3\alpha T^3$ from $T_f$ to $T_i$. At fixed volume the lattice does no work, so the energy it loses passes to the spins as heat. For one mole of formula units, with three magnetic ions each,

$$Q_L=3N_A\,\frac{3\alpha}{4}\left(T_i^4-T_f^4\right).$$

This is 0.770 J per mole of formula units. The spins absorb it while the field falls, and the model garnet ends at 3.15 K.